# Poisson Phonon Sidebands of a Displaced Defect Mode and the Huang–Rhys Factor: verification in Python

```python
"""Zero-temperature phonon sidebands of two displaced wells of equal frequency.

Result under test: the weight of the n-phonon line is
    p_n = exp(-S) S**n / n!,   S = omega * dQ**2 / (2 hbar)   (Huang-Rhys factor)
Q     : mass-weighted coordinate (kg^0.5 m);  dQ : distance between the minima
omega : common angular frequency;  E_zpl : zero-phonon line energy
g, e  : lower and upper electronic state
The reference side diagonalizes both wells on a sinc grid in SI units.
"""
import numpy as np
from math import factorial
from scipy.linalg import eigh
from scipy.constants import hbar, e as charge, k as k_B, atomic_mass, angstrom

# Model parameters
quantum = 0.040 * charge
E_zpl = 1.00 * charge
unit_Q = np.sqrt(atomic_mass) * angstrom
dQ = 0.70 * unit_Q
omega = quantum / hbar

# Derived formulas
S = omega * dQ**2 / (2 * hbar)
alpha = np.sqrt(S)
n_max = 25
n = np.arange(n_max + 1)
fact = np.array([float(factorial(j)) for j in n])
poisson = np.exp(-S) * S**n / fact

# Grid representation of the two Hamiltonians
length = np.sqrt(hbar / omega)
Q = np.linspace(-16, 16, 241) * length
h = Q[1] - Q[0]
index = np.arange(Q.size)
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
minus_second = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / h**2
first = np.where(diff == 0, 0.0, sign / safe) / h


def hamiltonian(freq, center, offset=0.0):
    potential = offset + 0.5 * freq**2 * (Q - center)**2
    return 0.5 * hbar**2 * minus_second + np.diag(potential)


def solve(matrix, center):
    """Levels in joule; each state is positive in its outer right lobe."""
    values, vectors = eigh(matrix / quantum)
    right = np.where(Q >= center - 0.01 * length)[0]
    for j in range(n_max + 1):
        top = right[np.argmax(np.abs(vectors[right, j]))]
        vectors[:, j] *= np.sign(vectors[top, j])
    return values * quantum, vectors


H_g = hamiltonian(omega, 0.0)
H_e = hamiltonian(omega, dQ, E_zpl)
E_g, psi_g = solve(H_g, 0.0)
E_e, psi_e = solve(H_e, dQ)
start = psi_e[:, 0]

# Line energies, amplitudes with signs, and weights
line = E_e[0] - E_g[:n_max + 1]
assert np.allclose(line, E_zpl - n * quantum, rtol=0, atol=1e-8 * quantum)
amplitude = psi_g[:, :n_max + 1].T @ start
assert np.allclose(amplitude, np.exp(-S / 2) * alpha**n / np.sqrt(fact),
                   rtol=0, atol=1e-8)
weight = amplitude**2
assert np.allclose(weight, poisson, rtol=0, atol=1e-9)
assert abs(weight.sum() - 1) < 1e-9
absorption = (psi_e[:, :n_max + 1].T @ psi_g[:, 0])**2
assert np.allclose(absorption, poisson, rtol=0, atol=1e-9)

# The displaced ground state is an eigenstate of the lowering operator of g
lowered = np.sqrt(omega / (2 * hbar)) * (Q * start + hbar / omega * (first @ start))
assert np.allclose(lowered, alpha * start, rtol=0, atol=1e-7)

# Relaxation energy, zero-point spread, mean energies of both spectra
relaxation = np.interp(dQ, Q, 0 * Q) + 0.5 * omega**2 * dQ**2
mean_g = start @ H_g @ start
released = mean_g - E_g[0]
assert abs(released - relaxation) < 1e-8 * quantum
assert abs(released / quantum - S) < 1e-8
spread = np.sqrt(psi_g[:, 0]**2 @ Q**2)
assert abs((dQ / (2 * spread))**2 - S) < 1e-8
mean_emission = E_e[0] - mean_g
mean_absorption = psi_g[:, 0] @ H_e @ psi_g[:, 0] - E_g[0]
assert abs(mean_emission - (E_zpl - S * quantum)) < 1e-8 * quantum
assert abs(mean_absorption - (E_zpl + S * quantum)) < 1e-8 * quantum


# Change of phonon number when the initial level is m
def change_moments(m):
    state = psi_e[:, m]
    shifted = H_g @ state / quantum - (0.5 + m) * state
    return state @ shifted, shifted @ shifted


moments = np.array([change_moments(m) for m in range(n_max)])
variances = moments[:, 1] - moments[:, 0]**2
assert np.allclose(moments[:, 0], S, rtol=0, atol=1e-6)
assert np.allclose(variances, S * (2 * np.arange(n_max) + 1), rtol=1e-6)

thermal = {}
for T in (77.0, 300.0):
    boltzmann = np.exp(-np.arange(n_max) * quantum / (k_B * T))
    boltzmann /= boltzmann.sum()
    average = boltzmann @ moments
    variance_T = average[1] - average[0]**2
    occupation = 1 / np.expm1(quantum / (k_B * T))
    assert abs(variance_T - S * (2 * occupation + 1)) < 1e-6
    thermal[T] = (occupation, variance_T)


# Two modes sharing the displacement: the total phonon number
def mode_weights(displacement):
    _, vectors = solve(hamiltonian(omega, displacement), displacement)
    return (psi_g[:, :n_max + 1].T @ vectors[:, 0])**2


parts = [mode_weights(np.sqrt(share) * dQ) for share in (0.3, 0.7)]
total = np.convolve(parts[0], parts[1])[:n_max + 1]
assert np.allclose(total, poisson, rtol=0, atol=1e-9)

# Counterexample: no displacement, upper frequency half the lower one
_, soft = solve(hamiltonian(0.5 * omega, 0.0), 0.0)
unequal = (psi_g[:, :3].T @ soft[:, 0])**2
assert unequal[1] < 1e-12 and unequal[2] > 0.01

# Photon emission rate contains the cube of the photon energy
assert line.min() > -1e-8 * quantum
rate = np.clip(line, 0, None)**3 * weight
rate /= rate.sum()

print(f"phonon quantum: {quantum / charge:.3f} eV")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"zero-phonon line energy: {E_zpl / charge:.3f} eV")
print(f"displacement dQ: {dQ / unit_Q:.2f} amu^0.5 angstrom")
print(f"displacement dQ in SI: {dQ:.4e} kg^0.5 m")
print(f"zero-point spread: {spread:.4e} kg^0.5 m")
print(f"alpha: {alpha:.4f} (dimensionless)")
print(f"Huang-Rhys factor S: {S:.4f} (dimensionless)")
print(f"relaxation energy: {relaxation / charge:.5f} eV")
print(f"mean phonon number from grid: {moments[0, 0]:.4f}")
print(f"variance of phonon number from grid: {variances[0]:.4f}")
print("n, line energy (eV), grid weight, Poisson weight, E^3-weighted share:")
for j in range(9):
    print(f"  {j}  {line[j] / charge:.3f}  {weight[j]:.5f}  "
          f"{poisson[j]:.5f}  {rate[j]:.5f}")
print(f"sum of weights n = 0..8: {weight[:9].sum():.5f}")
print(f"largest grid-Poisson difference: {np.abs(weight - poisson).max():.1e}")
print(f"strongest line: n = {int(np.argmax(weight))}")
print(f"S from grid ratio p_1/p_0: {weight[1] / weight[0]:.4f}")
print(f"S from grid -ln p_0: {-np.log(weight[0]):.4f}")
print(f"mean emission energy (Condon weights): {mean_emission / charge:.5f} eV")
print(f"mean absorption energy (Condon weights): {mean_absorption / charge:.5f} eV")
print(f"difference of the means: {(mean_absorption - mean_emission) / charge:.5f} eV")
print(f"variance of number change from level m = 1: {variances[1]:.4f}")
for T, (occupation, variance_T) in thermal.items():
    print(f"T = {T:.0f} K: occupation {occupation:.5f}, variance {variance_T:.4f}")
print("two modes, shares 0.3 and 0.7 of S: largest difference from")
print(f"  one Poisson law in total number: {np.abs(total - poisson).max():.1e}")
print("upper/lower frequency ratio 0.5, dQ = 0:")
print(f"  p_0 = {unequal[0]:.5f}, p_1 = {unequal[1]:.1e}, p_2 = {unequal[2]:.5f}")
print("all assertions hold")
```

Running it gives:

```
phonon quantum: 0.040 eV
angular frequency: 6.0771e+13 rad/s
zero-phonon line energy: 1.000 eV
displacement dQ: 0.70 amu^0.5 angstrom
displacement dQ in SI: 2.8525e-24 kg^0.5 m
zero-point spread: 9.3149e-25 kg^0.5 m
alpha: 1.5311 (dimensionless)
Huang-Rhys factor S: 2.3444 (dimensionless)
relaxation energy: 0.09378 eV
mean phonon number from grid: 2.3444
variance of phonon number from grid: 2.3444
n, line energy (eV), grid weight, Poisson weight, E^3-weighted share:
  0  1.000  0.09590  0.09590  0.12715
  1  0.960  0.22484  0.22484  0.26373
  2  0.920  0.26356  0.26356  0.27209
  3  0.880  0.20596  0.20596  0.18608
  4  0.840  0.12071  0.12071  0.09486
  5  0.800  0.05660  0.05660  0.03842
  6  0.760  0.02212  0.02212  0.01287
  7  0.720  0.00741  0.00741  0.00367
  8  0.680  0.00217  0.00217  0.00090
sum of weights n = 0..8: 0.99927
largest grid-Poisson difference: 1.4e-14
strongest line: n = 2
S from grid ratio p_1/p_0: 2.3444
S from grid -ln p_0: 2.3444
mean emission energy (Condon weights): 0.90622 eV
mean absorption energy (Condon weights): 1.09378 eV
difference of the means: 0.18755 eV
variance of number change from level m = 1: 7.0332
T = 77 K: occupation 0.00242, variance 2.3557
T = 300 K: occupation 0.27037, variance 3.6121
two modes, shares 0.3 and 0.7 of S: largest difference from
  one Poisson law in total number: 3.6e-15
upper/lower frequency ratio 0.5, dQ = 0:
  p_0 = 0.94281, p_1 = 4.4e-29, p_2 = 0.05238
all assertions hold
```
